# Why three-dimensional islands on a strained film do not prove dislocations: test program

```python
# Result under test: a ridge-shaped island on a strained film can lower its
# energy with a continuous displacement field, hence without dislocations,
# and there is a size range where a 60-degree dislocation under its apex
# costs energy. Other Burgers vectors are not tested.
# Symbols: slope = facet slope, H = island height, a = H/slope = half-base,
# t = wetting-layer thickness, sigma0 = magnitude of flat-film stress,
# E = Young modulus, nu = Poisson ratio, gamma = surface energy,
# burgers = Burgers vector length, r0 = core radius. GPa*nm^2 = 1e-9 J/m.
# Finite elements use a = E = sigma0 = 1 and a compressed film.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

nu = 0.27
CORNERS = np.array([[-1, -1], [1, -1], [1, 1], [-1, 1]], float)
STIFF = np.array([[1 - nu, nu, 0], [nu, 1 - nu, 0],
                  [0, 0, (1 - 2 * nu) / 2]]) / ((1 + nu) * (1 - 2 * nu))


def strain_matrix(xy, p, q):
    """Strain-displacement matrices and Jacobians of four-node elements."""
    dn = np.column_stack([CORNERS[:, 0] * (1 + q * CORNERS[:, 1]),
                          CORNERS[:, 1] * (1 + p * CORNERS[:, 0])]) / 4
    jac = np.einsum('ak,eac->ekc', dn, xy)
    grad = np.einsum('ecl,al->eac', np.linalg.inv(jac), dn)
    B = np.zeros((len(xy), 3, 8))
    B[:, 0, 0::2] = grad[:, :, 0]
    B[:, 1, 1::2] = grad[:, :, 1]
    B[:, 2, 0::2] = grad[:, :, 1]
    B[:, 2, 1::2] = grad[:, :, 0]
    return B, np.linalg.det(jac)


def solve_ridge(slope, n):
    """Relax the right half of a coherent ridge; the centre plane is a mirror."""
    stretch = np.expm1(5 * np.linspace(0, 1, 51)[1:]) / np.expm1(5)
    x = np.r_[np.linspace(0, 1, n + 1), 1 + 19 * stretch]
    depth = np.r_[np.linspace(0, 0.5, n // 2 + 1), 0.5 + 19.5 * stretch]
    nx, ny = len(x), len(depth)
    X, Y = np.meshgrid(x, -depth, indexing='ij')
    height = slope * np.maximum(0, 1 - X)
    Y = Y + height * np.maximum(0, 1 + Y / 2)
    node = np.arange(nx * ny).reshape(nx, ny)
    el = np.stack([node[:-1, 1:], node[1:, 1:], node[1:, :-1],
                   node[:-1, :-1]], axis=-1).reshape(-1, 4)
    xy = np.column_stack([X.ravel(), Y.ravel()])[el]
    Ke = np.zeros((len(el), 8, 8))
    g = 1 / np.sqrt(3)
    for p in (-g, g):
        for q in (-g, g):
            B, det = strain_matrix(xy, p, q)
            assert det.min() > 0
            Ke += (B.transpose(0, 2, 1) @ STIFF @ B) * det[:, None, None]
    dof = np.stack([2 * el, 2 * el + 1], axis=-1).reshape(-1, 8)
    rows = np.repeat(dof, 8, axis=1).ravel()
    cols = np.tile(dof, (1, 8)).ravel()
    K = coo_matrix((Ke.ravel(), (rows, cols)),
                   shape=(2 * nx * ny, 2 * nx * ny)).tocsc()
    F = np.zeros(2 * nx * ny)
    for i in range(n):
        F[2 * node[i:i + 2, 0]] += slope * (x[i + 1] - x[i]) / 2
    far = np.r_[node[-1, :], node[:, -1]]
    fixed = np.unique(np.r_[2 * far, 2 * far + 1, 2 * node[0, :]])
    free = np.setdiff1d(np.arange(len(F)), fixed)
    u = np.zeros_like(F)
    u[free] = spsolve(K[free][:, free], F[free])
    first = slice(0, ny - 1)
    B, _ = strain_matrix(xy[first], 0.0, 0.0)
    stress = np.einsum('ij,ejk,ek->ei', STIFF, B, u[dof[first]])[:, 0]
    yc = Y[0]
    relief = np.r_[0, np.cumsum(stress * (yc[:-1] - yc[1:]))]
    reaction = -(K @ u - F)[2 * node[0, :]]
    return dict(release=F @ u, y=yc, stress=stress, relief=relief,
                reaction=reaction, push=u[2 * node[:, 0]].max())


# Shallow ridge: finite elements against the half-plane formulas
shallow = 0.002
thin = solve_ridge(shallow, 80)
first_order = 4 * np.log(2) * (1 - nu**2) / np.pi
thin_coefficient = thin['release'] / shallow**2
assert abs(thin_coefficient / first_order - 1) < 0.02
mid = (thin['y'][1:] + thin['y'][:-1]) / 2
for z in (0.2, 0.3, 0.6):
    numeric = np.interp(-z, mid[::-1], thin['stress'][::-1]) / shallow
    formula = 2 / np.pi * (np.log(1 + 1 / z**2) - 1 / (1 + z**2))
    assert abs(numeric / formula - 1) < 0.03

# Finite slope: refinement, energy limits, and section-force balance
slope = 0.2
ridge = solve_ridge(slope, 80)
coarse = {s: solve_ridge(s, 40) for s in (0.1, 0.2, 0.4)}
assert abs(coarse[slope]['release'] / ridge['release'] - 1) < 0.02


def recovered_fraction(result, s):
    return result['release'] / (s * (1 - nu**2) / 2)


fractions = [recovered_fraction(coarse[s], s) for s in (0.1, 0.2, 0.4)]
assert 0 < fractions[0] < fractions[1] < fractions[2] < 1
row = int(np.argmin(abs(ridge['y'] + 0.05)))
section = ridge['reaction'][:row].sum() + ridge['reaction'][row] / 2
assert abs(section / ridge['relief'][row] - 1) < 0.03

# Edge dislocation in a free hollow cylinder: energy density is integrated
# and compared with half the work done on the cut (E = burgers = 1)


def edge_bracket(R, r0):
    return np.log(R / r0) - (R**2 - r0**2) / (R**2 + r0**2)


def edge_energy_density(r, R, r0):
    c = 1 / (4 * np.pi * (1 - nu**2))
    S = R**2 + r0**2
    P = R**2 * r0**2 / S
    rr = c * (1 / r - r / S - P / r**3)
    tt = c * (1 / r - 3 * r / S + P / r**3)
    terms = (1 - nu) * (rr**2 + tt**2) - 2 * nu * rr * tt + 2 * rr**2
    return np.pi * r * (1 + nu) / 2 * terms


for R in (5.0, 40.0):
    direct = quad(edge_energy_density, 1, R, args=(R, 1.0), limit=200)[0]
    cut_work = edge_bracket(R, 1.0) / (8 * np.pi * (1 - nu**2))
    assert abs(direct / cut_work - 1) < 1e-7

# Worked example: rough inputs, with misfit and stiffness of the order found for
# a half-germanium film on silicon. Ridges with this facet slope run along <100>
# there, where a/2<110> dislocations are never of the 60-degree type tested here,
# so the size range found below does not carry over to that film.
E, misfit, gamma = 130.0, 0.02, 1.0
t, burgers, H = 1.0, 0.39, 4.5
r0 = burgers / 4
sigma0 = E * misfit / (1 - nu)
a = H / slope
secant = np.sqrt(1 + slope**2)
excess = gamma * secant - gamma
to_eV_nm = 1e-18 / constants.e


def onset_height(surface_excess, modulus):
    return 2 * surface_excess * slope * modulus / (ridge['release'] * sigma0**2)


def island_energy(height):
    half = height / slope
    return 2 * half * excess - ridge['release'] * sigma0**2 * half**2 / E


def dislocation_gain(height):
    half = height / slope
    relaxed = half * np.interp(-t / half, ridge['y'][::-1],
                               ridge['relief'][::-1])
    return burgers / 2 * sigma0 * (height + t - relaxed)


def dislocation_cost(height, core):
    R = (height + t) / secant
    edge = E * 0.75 * burgers**2 / (8 * np.pi * (1 - nu**2))
    screw = E / (2 * (1 + nu)) * 0.25 * burgers**2 / (4 * np.pi)
    return edge * edge_bracket(R, core) + screw * np.log(R / core)


def coherent_limit(core):
    return brentq(lambda h: dislocation_cost(h, core) - dislocation_gain(h),
                  H0, 100.0)


H0 = onset_height(excess, E)
barrier = island_energy(H0 / 2)
limit = coherent_limit(r0)
assert barrier > 0 > island_energy(H)
for h in np.linspace(H0, H, 20):
    assert dislocation_cost(h, r0) > dislocation_gain(h)
assert H0 < H < limit

base_relief = np.interp(0, ((ridge['y'][1:] + ridge['y'][:-1]) / 2)[::-1],
                        ridge['stress'][::-1])
mean_relief = np.interp(0, ridge['y'][::-1], ridge['relief'][::-1]) / slope
released = ridge['release'] * sigma0**2 * a**2 / E
thermal_strain = 1e-6 * 600
surface_stress = 1.0

print(f"Young modulus (rough): {E:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"misfit magnitude (rough): {100 * misfit:.1f} %")
print(f"surface energy, facet and flat (rough): {gamma:.2f} J/m^2")
print(f"facet slope: {slope:.2f}; angle: {np.degrees(np.arctan(slope)):.1f} deg")
print(f"wetting layer: {t:.1f} nm; Burgers vector: {burgers:.2f} nm")
print(f"core radius: {r0:.4f} nm")
print(f"island height: {H:.1f} nm; full base: {2 * a:.1f} nm")
print(f"flat-film stress magnitude: {sigma0:.3f} GPa")
print(f"flat-film energy density: {E * misfit**2 / (1 - nu):.4f} GPa")
print(f"shallow energy coefficient, formula: {first_order:.4f} (no unit)")
print(f"shallow energy coefficient, elements: {thin_coefficient:.4f} (no unit)")
for s, fraction in zip((0.1, 0.2, 0.4), fractions):
    print(f"slope {s:.1f}: recovered fraction {fraction:.3f}, "
          f"shallow formula {8 * np.log(2) / np.pi * s:.3f}")
print(f"release number r at slope 0.2: {ridge['release']:.5f} (no unit)")
print(f"stress relief at base centre: {100 * base_relief:.1f} %")
print(f"mean relief, base centre to apex: {100 * mean_relief:.1f} %")
print(f"largest outward surface shift: {ridge['push'] * sigma0 * a / E:.3f} nm")
print(f"surface excess Gamma: {excess:.5f} J/m^2")
print(f"surface cost of island: {2 * a * excess * to_eV_nm:.2f} eV/nm")
print(f"elastic energy released: {released * to_eV_nm:.2f} eV/nm")
print(f"island minus flat film: {island_energy(H) * to_eV_nm:.2f} eV/nm")
print(f"onset height H0: {H0:.2f} nm")
print(f"barrier at H0/2: {barrier * to_eV_nm:.2f} eV/nm")
print(f"dislocation gain in island: {dislocation_gain(H) * to_eV_nm:.2f} eV/nm")
print(f"dislocation minimum cost: {dislocation_cost(H, r0) * to_eV_nm:.2f} eV/nm")
print(f"lower bound on coherent limit, tested Burgers vector only: {limit:.2f} nm")
print("Size of neglected or uncertain effects:")
for change in (-0.01, 0.01):
    shifted = gamma * (1 + change) * secant - gamma
    print(f"H0 if facet energy changes {100 * change:+.0f} %: "
          f"{onset_height(shifted, E):.2f} nm")
print(f"H0 if response modulus is 170 GPa: {onset_height(excess, 170.0):.2f} nm")
print(f"same bound if core radius is b/3: {coherent_limit(burgers / 3):.2f} nm")
print(f"thermal strain (1e-6/K, 600 K) / misfit: "
      f"{100 * thermal_strain / misfit:.1f} %")
print(f"surface stress (1 N/m) / film force (not its effect on onset): "
      f"{100 * surface_stress / (sigma0 * H):.1f} %")
print("OK")
```

It prints:

```
Young modulus (rough): 130 GPa; Poisson ratio: 0.27
misfit magnitude (rough): 2.0 %
surface energy, facet and flat (rough): 1.00 J/m^2
facet slope: 0.20; angle: 11.3 deg
wetting layer: 1.0 nm; Burgers vector: 0.39 nm
core radius: 0.0975 nm
island height: 4.5 nm; full base: 45.0 nm
flat-film stress magnitude: 3.562 GPa
flat-film energy density: 0.0712 GPa
shallow energy coefficient, formula: 0.8182 (no unit)
shallow energy coefficient, elements: 0.8152 (no unit)
slope 0.1: recovered fraction 0.161, shallow formula 0.177
slope 0.2: recovered fraction 0.293, shallow formula 0.353
slope 0.4: recovered fraction 0.487, shallow formula 0.706
release number r at slope 0.2: 0.02722 (no unit)
stress relief at base centre: 31.3 %
mean relief, base centre to apex: 47.5 %
largest outward surface shift: 0.110 nm
surface excess Gamma: 0.01980 J/m^2
surface cost of island: 5.56 eV/nm
elastic energy released: 8.39 eV/nm
island minus flat film: -2.83 eV/nm
onset height H0: 2.98 nm
barrier at H0/2: 0.92 eV/nm
dislocation gain in island: 13.31 eV/nm
dislocation minimum cost: 15.85 eV/nm
lower bound on coherent limit, tested Burgers vector only: 6.22 nm
Size of neglected or uncertain effects:
H0 if facet energy changes -1 %: 1.45 nm
H0 if facet energy changes +1 %: 4.52 nm
H0 if response modulus is 170 GPa: 3.90 nm
same bound if core radius is b/3: 5.29 nm
thermal strain (1e-6/K, 600 K) / misfit: 3.0 %
surface stress (1 N/m) / film force (not its effect on onset): 6.2 %
OK
```
